# Slater's Half-Occupation Rule from Janak's Theorem, and Its Leading Error: a numerical check

```python
"""Slater's half-occupation rule and its leading error, tested on the Li atom.

E(f): self-consistent energy with occupation f in one spin orbital.
eps(f): eigenvalue of that orbital.  I = E(0) - E(1): ionisation energy.
Results under test:
  dE/df = eps                                      (Janak)
  -eps(1/2) - I = E'''(1/2)/24 + E5(1/2)/1920 + ...  (half-occupation error)
  -eps(1/2) - I = integral of K(f) E'''(f) over 0..1,
      K = f^2/2 for f < 1/2 and (1-f)^2/2 for f > 1/2.
E5 is the fifth occupation derivative of E.
Level: local spin-density approximation, Perdew-Wang correlation.
Internal units are Hartree atomic units; printed units are eV and angstrom.
"""
import numpy as np
from numpy.polynomial import Legendre
from scipy.constants import physical_constants
from scipy.linalg import eigh
from pyscf import gto, scf, dft, cc, ao2mo

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
Z = 3
XC = "LDA_X,LDA_C_PW"

log_r = np.linspace(np.log(1e-5), np.log(60.0), 320)
r = np.exp(log_r)
weight = 4 * np.pi * r**3 * (log_r[1] - log_r[0])


class LithiumAtom:
    """Spherical atom in an orthonormalised set of s-type Gaussians."""

    def __init__(self, a):
        p = a[:, None] + a[None, :]
        norm = (2 * a / np.pi) ** 0.75
        nn = np.outer(norm, norm)
        overlap = nn * (np.pi / p) ** 1.5
        core = 3 * np.outer(a, a) / p * overlap - Z * nn * 2 * np.pi / p
        pq = p[:, :, None, None] * p[None, None, :, :]
        psum = p[:, :, None, None] + p[None, None, :, :]
        rep = (nn[:, :, None, None] * nn[None, None, :, :]
               * 2 * np.pi**2.5 / (pq * np.sqrt(psum)))
        s, u = np.linalg.eigh(overlap)
        x = u / np.sqrt(s)
        self.h = x.T @ core @ x
        self.h = 0.5 * (self.h + self.h.T)
        g = np.einsum("pi,qj,rk,sl,pqrs->ijkl", x, x, x, x, rep,
                      optimize=True)
        m = len(a)
        g = g.reshape(m * m, m * m)
        self.g = 0.5 * (g + g.T)
        self.m = m
        self.phi = (norm * np.exp(-np.outer(r**2, a))) @ x

    def energy_fock(self, dm):
        """Total energy, exchange-correlation energy, two Fock matrices."""
        rho = np.array([((self.phi @ d) * self.phi).sum(1) for d in dm])
        rho = np.maximum(rho, 0.0)
        total = dm[0] + dm[1]
        j = (self.g @ total.ravel()).reshape(self.m, self.m)
        exc, vxc = dft.libxc.eval_xc(XC, (rho[0], rho[1]), spin=1)[:2]
        v = np.asarray(vxc[0])
        if v.shape[0] != len(r):
            v = v.T
        e_xc = np.sum(weight * rho.sum(0) * exc)
        energy = np.sum((self.h + 0.5 * j) * total) + e_xc
        fock = []
        for spin in range(2):
            f = self.h + j + self.phi.T @ ((weight * v[:, spin])[:, None]
                                           * self.phi)
            fock.append(0.5 * (f + f.T))
        return energy, e_xc, fock

    def density(self, orbitals, occ):
        return np.array([(c[:, :len(n)] * np.array(n)) @ c[:, :len(n)].T
                         for c, n in zip(orbitals, occ)])

    def solve(self, occ):
        c0 = np.linalg.eigh(self.h)[1]
        dm = self.density([c0, c0], occ)
        for _ in range(600):
            fock = self.energy_fock(dm)[2]
            orbitals = [np.linalg.eigh(f)[1] for f in fock]
            new = self.density(orbitals, occ)
            change = np.abs(new - dm).max()
            if change < 1e-10:
                break
            dm = 0.5 * dm + 0.5 * new
        assert change < 1e-10, "self-consistency not reached"
        energy, _, fock = self.energy_fock(new)
        pairs = [np.linalg.eigh(f) for f in fock]
        return energy, [q[0] for q in pairs], [q[1] for q in pairs]


def occupations(channel, f):
    return ([1.0, f], [1.0]) if channel == "2s" else ([1.0, 1.0], [f])


ACTIVE = {"2s": (0, 1), "1s": (1, 0)}      # spin, orbital index
exponents = 0.012 * 2.4 ** np.arange(14)
atom = LithiumAtom(exponents)
other_atom = LithiumAtom(0.010 * 2.2 ** np.arange(16))

# Independent Kohn-Sham code, same Gaussians, integer occupation
mol_s = gto.M(atom="Li", spin=1, verbose=0,
              basis={"Li": [[0, [float(a), 1.0]] for a in exponents]})
uks = dft.UKS(mol_s)
uks.xc = XC
uks.grids.level = 5
uks.conv_tol = 1e-10
e_uks = uks.kernel()
e_own, eig_own, _ = atom.solve(occupations("2s", 1.0))
assert uks.converged
# tolerance: the two codes use different quadrature grids
assert abs(e_uks - e_own) < 5e-5
assert abs(uks.mo_energy[0][1] - eig_own[0][1]) < 5e-5
print(f"Li atom, LSDA total energy: {e_own*EV:.4f} eV")
print(f"Difference from second code: {(e_own-e_uks)*EV:.1e} eV")

# Central-difference weights on seven equally spaced points
STEP = 0.05
D1 = np.array([-1, 9, -45, 0, 45, -9, 1]) / (60 * STEP)
D2 = np.array([2, -27, 270, -490, 270, -27, 2]) / (180 * STEP**2)
D3 = np.array([1, -8, 13, 0, -13, 8, -1]) / (8 * STEP**3)
D4 = np.array([-1, 12, -39, 56, -39, 12, -1]) / (6 * STEP**4)
f_near = 0.5 + STEP * np.arange(-3, 4)
gx, gw = np.polynomial.legendre.leggauss(16)
t_nodes, t_weights = 0.5 * (gx + 1), 0.5 * gw

lsda_ionisation = {}
for channel in ("2s", "1s"):
    spin, index = ACTIVE[channel]

    def run(f, model=atom):
        e, eig, orb = model.solve(occupations(channel, f))
        return e, eig[spin][index], orb

    def mean_radius(orb):
        amplitude = atom.phi @ orb[spin][:, index]
        return np.sum(weight * r * amplitude**2)

    e_full, eps_full, orb_full = run(1.0)
    e_ion = run(0.0)[0]
    ionisation = e_ion - e_full
    lsda_ionisation[channel] = ionisation
    near = [run(f) for f in f_near]
    e_near = np.array([q[0] for q in near])
    eps_near = np.array([q[1] for q in near])
    eps_half, orb_half = near[3][1], near[3][2]
    second, third, fifth = D1 @ eps_near, D2 @ eps_near, D4 @ eps_near
    error = -eps_half - ionisation

    # Janak's theorem: slope of total energies against the eigenvalue
    slope = D1 @ e_near
    assert abs(slope - eps_half) < 3e-6

    # Coefficient 1/24 from total energies in shrinking windows
    widths = 2 * STEP * np.arange(1, 4)
    window_error = np.array([
        -w * eps_half - (e_near[3 - k] - e_near[3 + k])
        for k, w in zip((1, 2, 3), widths)])
    apparent = 24 * window_error / widths**3
    limit = (4 * apparent[0] - apparent[1]) / 3
    assert abs(limit - third) < 2e-3 * abs(third) + 2e-5

    # Whole electron: f = t^3 tames the cube-root behaviour at f = 0
    eps_nodes = np.array([run(t**3)[1] for t in t_nodes])
    integral = np.sum(t_weights * 3 * t_nodes**2 * eps_nodes)
    assert abs(-integral - ionisation) < 1e-4 / EV

    curve = Legendre.fit(t_nodes, eps_nodes, 15, domain=[0, 1])
    c1, c2 = curve.deriv(1), curve.deriv(2)
    t_half = 0.5 ** (1 / 3)
    kernel_integral = 0.0
    qx, qw = np.polynomial.legendre.leggauss(30)
    for lo, hi in ((0.0, t_half), (t_half, 1.0)):
        t = lo + 0.5 * (hi - lo) * (qx + 1)
        f = t**3
        kernel = np.where(f < 0.5, f**2 / 2, (1 - f) ** 2 / 2)
        third_f = c2(t) / (9 * t**4) - 2 * c1(t) / (9 * t**5)
        kernel_integral += np.sum(0.5 * (hi - lo) * qw * kernel
                                  * third_f * 3 * t**2)
    assert abs(kernel_integral - error) < 2e-4 / EV

    # Frozen orbitals: only exchange-correlation can give a third derivative
    frozen_eps, frozen_xc = [], []
    vec = orb_half[spin][:, index]
    for f in f_near:
        dm = atom.density(orb_half, occupations(channel, f))
        _, e_xc, fock = atom.energy_fock(dm)
        frozen_eps.append(vec @ fock[spin] @ vec)
        frozen_xc.append(e_xc)
    third_frozen = D2 @ np.array(frozen_eps)
    third_xc = D3 @ np.array(frozen_xc)
    assert abs(third_frozen - third_xc) < 0.01 * abs(third_frozen) + 1e-4

    other_ion = run(0.0, other_atom)[0] - run(1.0, other_atom)[0]

    print(f"--- Li {channel} removal ---")
    print(f"I from total energies: {ionisation*EV:.4f} eV")
    print(f"-eps at f=1: {-eps_full*EV:.4f} eV")
    print(f"-eps at f=1/2: {-eps_half*EV:.4f} eV")
    print(f"Half-occupation error, -eps(1/2)-I: {error*EV:.4f} eV")
    print(f"Full-occupation error, -eps(1)-I: "
          f"{(-eps_full-ionisation)*EV:.4f} eV")
    print(f"E'' at 1/2: {second*EV:.4f} eV")
    print(f"E''' at 1/2: {third*EV:.4f} eV")
    print(f"E'''/24: {third*EV/24:.4f} eV")
    print(f"E5/1920: {fifth*EV/1920:.4f} eV")
    print(f"Slope dE/df minus eps at 1/2: {(slope-eps_half)*EV:.1e} eV")
    print(f"I from integral of -eps: {-integral*EV:.4f} eV")
    print(f"Kernel integral of E''': {kernel_integral*EV:.4f} eV")
    print(f"Kernel-weighted mean of E''': {24*kernel_integral*EV:.4f} eV")
    for w, value in zip(widths, apparent):
        print(f"24*error/width^3, width {w:.1f}: {value*EV:.4f} eV")
    print(f"Same, extrapolated to width 0: {limit*EV:.4f} eV")
    print(f"E''' with frozen orbitals: {third_frozen*EV:.4f} eV")
    print(f"E''' from relaxation: {(third-third_frozen)*EV:.4f} eV")
    print(f"Mean radius, f=1 and f=1/2: {mean_radius(orb_full)*ANG:.4f}, "
          f"{mean_radius(orb_half)*ANG:.4f} angstrom")
    print(f"Change of I in second basis: {(other_ion-ionisation)*EV:.1e} eV")

# Size of what the example leaves out: functional error and one-electron
# scalar relativity. The correlated 1s value lies about 0.06 eV below its
# basis-set limit, so the 1s functional error is larger in size by that much.
basis = [[0, [0.02 * 2.6**k, 1.0]] for k in range(12)]
basis += [[1, [0.05 * 2.6**k, 1.0]] for k in range(7)]
basis += [[2, [a, 1.0]] for a in (1.2, 4.5)]


def hartree_fock(charge, spin, relativistic):
    mol = gto.M(atom="Li", charge=charge, spin=spin, verbose=0,
                basis={"Li": basis})
    mf = scf.UHF(mol)
    if relativistic:
        mf = mf.x2c()
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf


neutral = hartree_fock(0, 1, False)
coupled = cc.UCCSD(neutral)
coupled.conv_tol = 1e-8
coupled.kernel()
assert coupled.converged

# Two-electron ion: complete diagonalisation in the product space,
# with all integrals held in memory
orb = neutral.mo_coeff[0]
n = orb.shape[1]
h1 = orb.T @ neutral.get_hcore() @ orb
eri_ao = neutral.mol.intor("int2e", aosym="s8")
eri = ao2mo.incore.full(eri_ao, orb, compact=False).reshape(n, n, n, n)
ham = eri.transpose(0, 2, 1, 3).reshape(n * n, n * n).copy()
ham += np.kron(h1, np.eye(n)) + np.kron(np.eye(n), h1)
levels, vectors = eigh(ham, subset_by_index=[0, 1])
singlet, triplet = (vectors[:, k].reshape(n, n) for k in (0, 1))
assert np.abs(singlet - singlet.T).max() < 1e-6
assert np.abs(triplet + triplet.T).max() < 1e-6

neutral_rel = hartree_fock(0, 1, True).e_tot
print("--- effects left out ---")
for channel, level, spin in (("2s", levels[0], 0), ("1s", levels[1], 2)):
    correlated = level - coupled.e_tot
    ion = hartree_fock(1, spin, False).e_tot
    # same state: above the correlated level by a correlation energy only
    assert 0 < ion - level < 0.06
    shift = ((hartree_fock(1, spin, True).e_tot - neutral_rel)
             - (ion - neutral.e_tot))
    print(f"{channel}: I, correlated wavefunction: {correlated*EV:.3f} eV")
    print(f"{channel}: LSDA I minus that: "
          f"{(lsda_ionisation[channel]-correlated)*EV:.3f} eV")
    print(f"{channel}: one-electron scalar-relativistic shift of I: {shift*EV:.5f} eV")

print("PASS")
```

Printed output:

```
Li atom, LSDA total energy: -199.8146 eV
Difference from second code: 2.8e-12 eV
--- Li 2s removal ---
I from total energies: 5.4723 eV
-eps at f=1: 3.1646 eV
-eps at f=1/2: 5.5838 eV
Half-occupation error, -eps(1/2)-I: 0.1116 eV
Full-occupation error, -eps(1)-I: -2.3076 eV
E'' at 1/2: 4.7526 eV
E''' at 1/2: 1.4419 eV
E'''/24: 0.0601 eV
E5/1920: 0.0254 eV
Slope dE/df minus eps at 1/2: 3.8e-07 eV
I from integral of -eps: 5.4723 eV
Kernel integral of E''': 0.1116 eV
Kernel-weighted mean of E''': 2.6774 eV
24*error/width^3, width 0.1: 1.4480 eV
24*error/width^3, width 0.2: 1.4667 eV
24*error/width^3, width 0.3: 1.4988 eV
Same, extrapolated to width 0: 1.4418 eV
E''' with frozen orbitals: 2.6806 eV
E''' from relaxation: -1.2387 eV
Mean radius, f=1 and f=1/2: 2.0230, 1.8546 angstrom
Change of I in second basis: 6.9e-05 eV
--- Li 1s removal ---
I from total energies: 63.3673 eV
-eps at f=1: 50.7983 eV
-eps at f=1/2: 63.9460 eV
Half-occupation error, -eps(1/2)-I: 0.5787 eV
Full-occupation error, -eps(1)-I: -12.5690 eV
E'' at 1/2: 25.4724 eV
E''' at 1/2: 8.7418 eV
E'''/24: 0.3642 eV
E5/1920: 0.0936 eV
Slope dE/df minus eps at 1/2: 1.1e-06 eV
I from integral of -eps: 63.3673 eV
Kernel integral of E''': 0.5787 eV
Kernel-weighted mean of E''': 13.8893 eV
24*error/width^3, width 0.1: 8.7643 eV
24*error/width^3, width 0.2: 8.8329 eV
24*error/width^3, width 0.3: 8.9501 eV
Same, extrapolated to width 0: 8.7415 eV
E''' with frozen orbitals: 14.5210 eV
E''' from relaxation: -5.7792 eV
Mean radius, f=1 and f=1/2: 0.3113, 0.2982 angstrom
Change of I in second basis: 6.8e-04 eV
--- effects left out ---
2s: I, correlated wavefunction: 5.387 eV
2s: LSDA I minus that: 0.085 eV
2s: one-electron scalar-relativistic shift of I: 0.00037 eV
1s: I, correlated wavefunction: 64.358 eV
1s: LSDA I minus that: -0.991 eV
1s: one-electron scalar-relativistic shift of I: 0.00156 eV
PASS
```
